# Counting anharmonic force constants with the Molien series

## Problem 1: From symmetry to a group average

**Lecturer:** Take a nonlinear molecule at a minimum of its potential $V$. Let $q=(q_1,\dots,q_f)$ be independent real vibrational coordinates that vanish at the minimum. An operation $R$ of the point group, which has $h$ elements, sends $q$ to $D(R)q$ with a real matrix $D(R)=D_{\rm vib}(R)$. The potential is invariant: $V(D(R)q)=V(q)$. Let $V_n$ be the part of its Taylor expansion of degree $n$. Show that the number $N_n$ of constants that symmetry leaves free in $V_n$ is

$$N_n=\frac1h\sum_R\chi_n(R),$$

where $\chi_n(R)$ is the trace of $R$ acting on the polynomials of degree $n$.

**Student:** What exactly is one constant? The derivative $\partial^3V/\partial q_1^2\partial q_2$ and the coefficient of $q_1^2q_2$ are different numbers.

**Lecturer:** They differ by a fixed factor, here $2$, so they carry the same information. I count the free parameters in $V_n$, which is the dimension of the space of invariant polynomials of degree $n$.

**Solution.**

**Lecturer:** A linear substitution keeps the degree of a polynomial. The condition on $V$ therefore splits into one condition for each $V_n$. Define the action on a polynomial $p$ of degree $n$ by

$$(T(R)p)(q)=p(D(R)^{-1}q),\qquad P=\frac1h\sum_R T(R).$$

**Student:** Why average? Couldn't I go through the monomials and cross out those that change?

**Lecturer:** Try that on a degenerate pair $(x,y)$ that a threefold axis rotates by $120^\circ$. Neither $x^2$ nor $y^2$ is invariant, and neither is $xy$. You would cross out all three, yet $x^2+y^2$ is invariant. The average finds such combinations.

**Student:** Then show me that its trace is a dimension.

**Lecturer:** Multiplying every group element by a fixed $S$ permutes the group, so $T(S)P=P$. Two consequences follow.

- Every polynomial $Pp$ is invariant, and an invariant $p$ satisfies $Pp=p$. The image of $P$ is the space of invariants.
- Averaging $T(S)P=P$ over $S$ gives $P^2=P$. The eigenvalues of $P$ are then 0 and 1, and its trace is the dimension of its image.

Taking the trace of $P$ term by term gives the stated average.

## Problem 2: The trace for every degree at once

**Lecturer:** Show that

$$\sum_{n\ge0}\chi_n(R)\,t^n=\frac{1}{\det(1-tD(R))},$$

and hence that $N_n$ is the coefficient of $t^n$ in the Molien series

$$M(t)=\frac1h\sum_R\frac1{\det(1-tD(R))}.$$

**Student:** What is $t$, physically?

**Lecturer:** A bookkeeping variable. Its exponent records the degree, and the series is a formal power series, so no value of $t$ has to be chosen.

**Solution.**

**Lecturer:** The group is finite, so some power of $D(R)$ is the unit matrix. Hence $D(R)$ can be diagonalised over the complex numbers, with eigenvalues $\lambda_i$ of modulus 1. Choose linear combinations $u_i$ of the coordinates that are multiplied by $\lambda_i$ when $q$ is replaced by $D(R)q$. Under $T(R)$, which contains the inverse matrix,

$$u_1^{k_1}\cdots u_f^{k_f}\;\longrightarrow\;\lambda_1^{-k_1}\cdots\lambda_f^{-k_f}\;u_1^{k_1}\cdots u_f^{k_f}.$$

**Student:** Your determinant has $\lambda_i$, and here you have $\lambda_i^{-1}$.

**Lecturer:** Since $|\lambda_i|=1$, the inverse is the complex conjugate. Since $D(R)$ is real, its eigenvalues come in conjugate pairs or are real. Replacing each eigenvalue by its inverse merely reorders the list, so the trace is

$$\chi_n(R)=\sum_{k_1+\dots+k_f=n}\lambda_1^{k_1}\cdots\lambda_f^{k_f}.$$

Multiply by $t^n$ and sum over $n$. The exponents become independent, and the sum factorises into geometric series:

$$\sum_n\chi_n(R)t^n=\prod_{i=1}^f\frac1{1-t\lambda_i}=\frac1{\det(1-tD(R))}.$$

The average over the group, with Problem 1, gives $M(t)$.

**Student:** You passed to complex coordinates. I want to see the same trace with real ones.

**Lecturer:** Rotate a pair $(x,y)$ by an angle $a$, so that $x\to x\cos a+y\sin a$ and $y\to y\cos a-x\sin a$. On $x^2$, $xy$ and $y^2$ the diagonal entries are $\cos^2a$, $\cos^2a-\sin^2a$ and $\cos^2a$. Their sum is $3\cos^2a-\sin^2a=4\cos^2a-1$. The determinant is $1-2t\cos a+t^2$, and the coefficient of $t^2$ in its reciprocal is also $4\cos^2a-1$.

## Problem 3: The cubic and quartic traces from characters

**Lecturer:** Let $\chi(R)$ be the trace of $D(R)$. Derive

$$\chi_3(R)=\tfrac16\left[\chi(R)^3+3\chi(R)\chi(R^2)+2\chi(R^3)\right]$$

and the corresponding expression for degree four.

**Student:** Cubic terms are products of three coordinates. Why isn't the trace simply $\chi(R)^3$?

**Lecturer:** That trace belongs to ordered triples. With two coordinates and $R$ the identity, it gives $2^3=8$. But $q_1q_1q_2$, $q_1q_2q_1$ and $q_2q_1q_1$ are one monomial. The distinct monomials are $q_1^3$, $q_1^2q_2$, $q_1q_2^2$ and $q_2^3$, which makes 4. The bracket above gives $(8+12+4)/6=4$.

**Solution.**

**Lecturer:** Take the logarithm of the product in Problem 2 and expand it:

$$-\sum_i\ln(1-t\lambda_i)=\sum_{k\ge1}\frac{t^k}{k}\sum_i\lambda_i^k=\sum_{k\ge1}\frac{t^k}{k}\,\chi(R^k).$$

The last step uses that $D(R^k)=D(R)^k$ has the eigenvalues $\lambda_i^k$. Write $p_k=\chi(R^k)$ and exponentiate:

$$\frac1{\det(1-tD(R))}=\exp\left(p_1t+\frac{p_2t^2}{2}+\frac{p_3t^3}{3}+\frac{p_4t^4}{4}+\dots\right).$$

Three kinds of product reach $t^3$: the cube of the first term, the product of the first two, and the third term alone. They give

$$\chi_3=\frac{p_1^3}{6}+\frac{p_1p_2}{2}+\frac{p_3}{3},$$

which is the stated bracket. At $t^4$ the same expansion gives

$$\chi_4=\tfrac1{24}\left[p_1^4+6p_1^2p_2+3p_2^2+8p_1p_3+6p_4\right].$$

**Student:** So is $\chi(R^2)$ the square of $\chi(R)$?

**Lecturer:** No. It is the character of the operation you get by doing $R$ twice. For a reflection, $R^2$ is the identity, and $\chi(R^2)$ is the number of vibrational coordinates.

## Problem 4: Degenerate vibrations in NH$_3$ and CH$_4$

**Lecturer:** Take NH$_3$ as a pyramid of symmetry $C_{3v}$ and CH$_4$ as a tetrahedron of symmetry $T_d$. Find the numbers of cubic and quartic constants.

**Student:** I need $D_{\rm vib}$ first. Must I construct the vibrations?

**Lecturer:** Their characters suffice, as you'll see.

**Solution.**

**Lecturer:** An atom that $R$ moves to another site adds nothing to the trace over all Cartesian displacements. Each of the $m$ atoms left in place adds the trace of the $3\times3$ matrix of $R$. That is $1+2\cos\theta$ for a rotation by $\theta$, and $-1+2\cos\theta$ for a rotation combined with reflection in the plane perpendicular to the axis. A mirror is the second kind with $\theta=0$.

Now subtract the translations, which have this same trace. Subtract also the rotations, which form an axial vector and have the same trace for proper operations and the opposite trace for improper ones. The result is

$$\chi=(m-2)(1+2\cos\theta)\ \text{(proper)},\qquad \chi=m(-1+2\cos\theta)\ \text{(improper)}.$$

**Student:** That's one number per operation. The determinant needs all the eigenvalues.

**Lecturer:** The characters of the powers supply them.

- If $R^2$ is the identity, the eigenvalues are $\pm1$, with multiplicities $(f\pm\chi)/2$.
- For $C_3$, let 1 occur $a$ times and each complex cube root of unity $b$ times. Then $\chi=a-b=0$, so all three occur equally often.
- For $S_4$ in CH$_4$, let $1$, $-1$, $i$, $-i$ occur $a$, $b$, $c$, $c$ times. The square of $S_4$ is a $C_2$, so $a-b=-1$, $a+b-2c=1$ and $a+b+2c=9$. This gives $a=2$, $b=3$, $c=2$.

The determinants and their traces are these:

| Molecule | Class | $m$ | $\chi$ | $\det(1-tD)$ | $\chi_3$ | $\chi_4$ |
|---|---|---|---|---|---|---|
| NH$_3$ | $E$ | 4 | 6 | $(1-t)^6$ | 56 | 126 |
| NH$_3$ | $2C_3$ | 1 | 0 | $(1-t^3)^2$ | 2 | 0 |
| NH$_3$ | $3\sigma_v$ | 2 | 2 | $(1-t)^4(1+t)^2$ | 8 | 14 |
| CH$_4$ | $E$ | 5 | 9 | $(1-t)^9$ | 165 | 495 |
| CH$_4$ | $8C_3$ | 2 | 0 | $(1-t^3)^3$ | 3 | 0 |
| CH$_4$ | $3C_2$ | 1 | 1 | $(1-t)^5(1+t)^4$ | 5 | 15 |
| CH$_4$ | $6S_4$ | 1 | $-1$ | $(1-t^4)^2(1+t)$ | -1 | 3 |
| CH$_4$ | $6\sigma_d$ | 3 | 3 | $(1-t)^6(1+t)^3$ | 19 | 39 |

Weight each row by the size of its class, add, and divide by $h$, which is 6 for $C_{3v}$ and 24 for $T_d$. NH$_3$ has 14 cubic and 28 quartic constants. CH$_4$ has 13 cubic and 33 quartic constants.

**Student:** One of the traces in the table is negative. How can a count contain a negative entry?

**Lecturer:** A single row is a trace, and a trace may have either sign. The dimension is the average over the whole group.

## Problem 5: H$_2$O through sextic order

**Lecturer:** Take H$_2$O bent, with two equal OH bonds, so that its point group is $C_{2v}$. Find the number of force constants in each order through the sixth, and write down the potential they belong to.

**Solution.**

**Student:** Let me do the characters. The identity leaves three atoms in place, so $\chi=3$. The twofold rotation leaves oxygen, so $\chi=(1-2)(1-2)=1$. The mirror in the molecular plane leaves three atoms and gives $\chi=3$. The other mirror leaves oxygen and gives $\chi=1$.

**Lecturer:** Good. There are three coordinates, and the eigenvalues are $\pm1$. A character of 3 therefore means the unit matrix, and a character of 1 means the eigenvalues $1,1,-1$. Each case occurs for two of the four operations:

$$M(t)=\frac12\left[\frac1{(1-t)^3}+\frac1{(1-t)^2(1+t)}\right].$$

Take out $1/(1-t)^2$. The remaining bracket is $\frac{(1+t)+(1-t)}{1-t^2}=\frac2{1-t^2}$, so

$$M(t)=\frac1{(1-t)^2(1-t^2)}.$$

**Student:** Can I read that without expanding it?

**Lecturer:** Yes. Let $s_1$ be the symmetric stretch, $s_2$ the change of the bond angle, and $s_3$ the antisymmetric stretch. The two factors $1/(1-t)$ stand for arbitrary powers of $s_1$ and $s_2$. The factor $1/(1-t^2)$ stands for even powers of $s_3$, which changes sign when the bonds are exchanged. The potential through sextic order is

$$V=V_0+\sum_{2\le a+b+2c\le6}F_{abc}\,s_1^a\,s_2^b\,s_3^{2c}.$$

**Student:** Why does the sum begin at degree two? The series also has a term $2t$.

**Lecturer:** Symmetry permits $s_1$ and $s_2$ as linear terms. Their coefficients vanish because we expand about a minimum.

For fixed $n$ and $c$, the powers of $s_1$ and $s_2$ add up to $n-2c$, which leaves $n-2c+1$ choices. Hence

$$N_n=\sum_{c=0}^{\lfloor n/2\rfloor}(n-2c+1)=\left\lfloor\frac{(n+2)^2}{4}\right\rfloor.$$

For $n=2m$ the sum runs over the odd numbers from 1 to $2m+1$ and equals $(m+1)^2$. For $n=2m+1$ it runs over the even numbers from 2 to $2m+2$ and equals $(m+1)(m+2)$. Both agree with the closed form.

| Order $n$ | Monomials without symmetry | Terms with $s_3^0,s_3^2,\dots$ | $N_n$ |
|---|---|---|---|
| 2 | 6 | 3 + 1 | 4 |
| 3 | 10 | 4 + 2 | 6 |
| 4 | 15 | 5 + 3 + 1 | 9 |
| 5 | 21 | 6 + 4 + 2 | 12 |
| 6 | 28 | 7 + 5 + 3 + 1 | 16 |

The cubic terms are $s_1^3$, $s_1^2s_2$, $s_1s_2^2$, $s_2^3$, $s_1s_3^2$ and $s_2s_3^2$. The sextic terms are $s_1^as_2^{6-a}$, $s_1^as_2^{4-a}s_3^2$, $s_1^as_2^{2-a}s_3^4$ and $s_3^6$, with every non-negative $a$ that leaves no negative exponent.

**Student:** Three vibrations should have three quadratic constants, one for each frequency. You have 4.

**Lecturer:** The extra one is the coefficient of $s_1s_2$. Symmetry permits it. In normal coordinates it is zero because the two symmetric coordinates have been chosen to remove it. That is a choice of coordinates, and it leaves three quadratic constants. In the cubic and higher orders, an invertible linear change within the symmetric pair maps the invariant polynomials of each degree onto themselves, so it leaves $N_n$ unchanged.

**Student:** Suppose I refuse symmetry coordinates altogether and use the changes $r_1$, $r_2$ of the two bond lengths and the change $\phi$ of the angle. Do I get the same counts?

**Lecturer:** Exchanging the bonds turns $r_1^ar_2^b\phi^c$ into $r_1^br_2^a\phi^c$. Invariance makes the coefficients of the two monomials equal. There are $(n+1)(n+2)/2$ monomials of degree $n$, and those with $a=b$ stay as they are; there are $\lfloor n/2\rfloor+1$ of them. The number of independent coefficients is half the sum:

$$N_n=\frac12\left[\frac{(n+1)(n+2)}2+\left\lfloor\frac n2\right\rfloor+1\right].$$

For $n=6$ this is half of 28 + 4, which is 16, as in the table.

**Student:** So how many anharmonic constants must I determine for the sextic potential?

**Lecturer:** Add the orders three to six: 6 + 9 + 12 + 16 = 43. Without symmetry there would be 74. With the quadratic constants in symmetry coordinates, the potential through sextic order has 47 force constants.